# Why linearly polarized light drives no injection current in nonmagnetic crystals: verification in Python

```python
# RESULT UNDER TEST
# In a time-reversal-invariant crystal of independent electrons, the injection
# current at second order in the light field,
#   dj/dt = -e g_s int d2k/(2 pi)^2 (v_c-v_v) W(k),
#   W = pi e^2 E0^2/(2 hbar^2) |p.r_cv|^2 delta(omega_cv-omega),
# vanishes for linear polarization p; circular light can drive it.
# v_c, v_v: band velocities; r_cv = i<c|d_k v>: interband dipole length;
# E(t) = Re[E0 p exp(-i omega t)], |p| = 1; electron charge is -e; g_s = 2.
# Model: honeycomb layer, three unequal bonds, unequal site energies.
# Internal units: eV, nm, fs; field times e in eV/nm.
import numpy as np
from scipy import constants as sc
from scipy import integrate, optimize, special

HBAR = sc.hbar / sc.e * 1e15
LATTICE = 0.32
GAP = 1.7
HOPS = np.array([0.95, 1.05, 1.15])
PHOTON = 2.0
FIELD_MV_CM = 0.001
FIELD = 0.1 * FIELD_MV_CM
TAU = 20.0
TEMPERATURE = 300.0
SPIN_SPLIT = 0.15
SCREEN_LENGTH = 4.0
ANGLE = 35.0
SPINS = 2
TO_NA_CM = sc.e * 1e31    # e/(nm fs) to nA/cm
BONDS = LATTICE / np.sqrt(3) * np.array(
    [[0, 1], [-np.sqrt(3) / 2, -0.5], [np.sqrt(3) / 2, -0.5]])
LINEAR = np.array([np.cos(np.radians(ANGLE)), np.sin(np.radians(ANGLE))])
PLUS = np.array([1, 1j]) / np.sqrt(2)
MINUS = PLUS.conj()


def make(hops=HOPS, gap=GAP, loop=0.0, bonds=BONDS):
    """loop: second-neighbour orbital term that breaks time reversal."""
    return dict(hops=np.asarray(hops), gap=gap, loop=loop, bonds=bonds)


def hamiltonian(k, m):
    bonds = m["bonds"]
    second = bonds[[1, 2, 0]] - bonds[[2, 0, 1]]
    terms = m["hops"] * np.exp(1j * (k @ bonds.T))
    f = terms.sum(-1)
    df = 1j * (terms @ bonds)
    mass = m["gap"] / 2 + 2 * m["loop"] * np.sin(k @ second.T).sum(-1)
    dmass = 2 * m["loop"] * (np.cos(k @ second.T) @ second)
    h = np.empty(f.shape + (2, 2), complex)
    h[..., 0, 0], h[..., 1, 1] = mass, -mass
    h[..., 0, 1], h[..., 1, 0] = f, f.conj()
    dh = np.empty(f.shape + (2, 2, 2), complex)
    dh[..., 0, 0], dh[..., 1, 1] = dmass, -dmass
    dh[..., 0, 1], dh[..., 1, 0] = df, df.conj()
    return h, dh


def transition_energy(k, m):
    h, _ = hamiltonian(k, m)
    return 2 * np.sqrt(h[..., 0, 0].real**2 + abs(h[..., 0, 1])**2)


def bands(k, m):
    """Transition energy, velocity change, dipole r_cv, eigenvectors."""
    h, dh = hamiltonian(k, m)
    energy, u = np.linalg.eigh(h)
    left = np.swapaxes(u.conj(), -1, -2)[..., None, :, :]
    mat = left @ dh @ u[..., None, :, :]
    e_cv = energy[..., 1] - energy[..., 0]
    dv = (mat[..., 1, 1] - mat[..., 0, 0]).real / HBAR
    r = -1j * mat[..., 1, 0] / e_cv[..., None]
    return e_cv, dv, r, u


def valley_centre(m, valley):
    def offdiag(k):
        f = hamiltonian(np.asarray(k), m)[0][0, 1]
        return [f.real, f.imag]
    start = [valley * 4 * np.pi / (3 * LATTICE), 0.0]
    root, _, flag, _ = optimize.fsolve(offdiag, start, full_output=True,
                                       xtol=1e-13)
    assert np.linalg.norm(offdiag(root)) < 1e-9
    return root


def contour(m, photon, valley, n=360):
    """Resonant points and weights for int d2k/(2 pi)^2 delta(E_cv-photon)."""
    theta = 2 * np.pi * np.arange(n) / n
    ray = np.stack([np.cos(theta), np.sin(theta)], -1)
    centre = valley_centre(m, valley)
    low, high = np.zeros(n), np.full(n, 3.5)
    assert transition_energy(centre, m) < photon
    assert transition_energy(centre + high[:, None] * ray, m).min() > photon
    for _ in range(55):
        mid = (low + high) / 2
        below = transition_energy(centre + mid[:, None] * ray, m) < photon
        low, high = np.where(below, mid, low), np.where(below, high, mid)
    q = (low + high) / 2
    k = centre + q[:, None] * ray
    slope = HBAR * (bands(k, m)[1] * ray).sum(-1)
    assert slope.min() > 0
    return k, q / slope * (2 * np.pi / n) / (2 * np.pi)**2


def rate_factor(r, pol):
    return np.pi * FIELD**2 / (2 * HBAR) * abs(r @ pol)**2


def injection(m, pol, photon=PHOTON, valleys=(1, -1), n=360):
    """Growth rate of the sheet current, nA/(cm fs)."""
    total = np.zeros(2)
    for valley in valleys:
        k, w = contour(m, photon, valley, n)
        _, dv, r, _ = bands(k, m)
        total -= SPINS * ((w * rate_factor(r, pol))[:, None] * dv).sum(0)
    return total * TO_NA_CM


def weighted_shift(k, m, pol, step=1e-4):
    """|p.r|^2 times the shift vector, from gauge-invariant overlaps."""
    out = []
    for axis in np.eye(2):
        _, _, r0, u0 = bands(k - axis * step / 2, m)
        _, _, r1, u1 = bands(k + axis * step / 2, m)
        link_c = (u0[..., 1].conj() * u1[..., 1]).sum(-1)
        link_v = (u1[..., 0].conj() * u0[..., 0]).sum(-1)
        loop = (r0 @ pol).conj() * link_c * (r1 @ pol) * link_v
        out.append(-loop.imag / step)
    return np.stack(out, -1)


norm = np.linalg.norm
crystal = make()
rng = np.random.default_rng(7)

# --- velocities and dipole products against finite differences
k_pair = valley_centre(crystal, 1) + np.array([1.0, 0.6])
e_k, dv_k, r_k, _ = bands(k_pair, crystal)
e_m, dv_m, r_m, _ = bands(-k_pair, crystal)
h = 1e-4


def projector(k, band):
    vec = bands(k, crystal)[3][:, band]
    return np.outer(vec, vec.conj())


slopes = [(transition_energy(k_pair + h * ax, crystal)
           - transition_energy(k_pair - h * ax, crystal)) / (2 * h * HBAR)
          for ax in np.eye(2)]
assert np.allclose(slopes, dv_k, atol=1e-6)
d_proj = [(projector(k_pair + h * ax, 0) - projector(k_pair - h * ax, 0))
          / (2 * h) for ax in np.eye(2)]
for b in range(2):
    for c in range(2):
        from_proj = np.trace(projector(k_pair, 1) @ d_proj[b] @ d_proj[c])
        assert abs(from_proj - r_k[b] * r_k[c].conj()) < 1e-6

# --- time-reversal pairing in a random four-band crystal with spin
flip = np.kron([[0, 1], [-1, 0]], np.eye(2))


def random_block():
    x = rng.normal(size=(4, 4)) + 1j * rng.normal(size=(4, 4))
    return (x + flip @ x.conj() @ flip.T) / 2


onsite = random_block()
onsite = onsite + onsite.conj().T
hops4 = [(np.array(v), random_block()) for v in [(1, 0), (0, 1), (1, 1)]]
zeeman = np.kron([[1, 0], [0, -1]], np.eye(2))


def spinful(k, magnet):
    ham = onsite + magnet * zeeman
    grad = np.zeros((2, 4, 4), complex)
    for vec, block in hops4:
        part = block * np.exp(1j * (k @ vec))
        ham = ham + part + part.conj().T
        for ax in range(2):
            grad[ax] += 1j * vec[ax] * part + (1j * vec[ax] * part).conj().T
    en, u = np.linalg.eigh(ham)
    mat = u.conj().T @ grad @ u
    vel = np.einsum("ann->an", mat).real
    diff = en[None, :] - en[:, None] + np.diag([np.inf] * 4)
    dip = 1j * mat / diff
    prod = np.einsum("bnm,cmn->bcnm", dip, dip)
    return en, vel[:, :, None] - vel[:, None, :], prod


for _ in range(5):
    kk = rng.uniform(-3, 3, 2)
    ea, da, qa = spinful(kk, 0.0)
    eb, db, qb = spinful(-kk, 0.0)
    assert np.allclose(ea, eb, atol=1e-9)
    assert np.allclose(da, -db, atol=1e-7)
    assert norm(qb - qa.conj()) < 1e-7 * (1 + norm(qa))
    dc, dd = spinful(kk, 0.7)[1], spinful(-kk, 0.7)[1]
    assert norm(dc + dd) > 1e-3 * norm(dc)

# --- helicity part of absorption is the valence Berry curvature
k_ring, _ = contour(crystal, PHOTON, 1, 24)
r_ring = bands(k_ring, crystal)[2]
side = 1e-3
corners = side / 2 * np.array([[-1, -1], [1, -1], [1, 1], [-1, 1]])
states = [bands(k_ring + c, crystal)[3][..., 0] for c in corners]
product = np.ones(24, complex)
for i in range(4):
    product *= (states[i].conj() * states[(i + 1) % 4]).sum(-1)
curvature = -np.angle(product) / side**2
dichroism = abs(r_ring @ PLUS)**2 - abs(r_ring @ MINUS)**2
assert np.allclose(dichroism, curvature, rtol=1e-4, atol=1e-7)

# --- valley-resolved injection and its polarization dependence
lin_k = injection(crystal, LINEAR, valleys=(1,))
lin_m = injection(crystal, LINEAR, valleys=(-1,))
lin_all = lin_k + lin_m
cir_k = injection(crystal, PLUS, valleys=(1,))
cir_m = injection(crystal, PLUS, valleys=(-1,))
cir_all = cir_k + cir_m
cir_minus = injection(crystal, MINUS)
scale = norm(lin_k)
assert norm(cir_all) > 1e-3 * scale
for degrees in (0, 35, 90, 140):
    p = np.array([np.cos(np.radians(degrees)), np.sin(np.radians(degrees))])
    assert norm(injection(crystal, p)) < 1e-7 * scale
assert norm(cir_all + cir_minus) < 1e-7 * scale
phi = 0.4
elliptic = np.array([1, np.exp(1j * phi)]) / np.sqrt(2)
assert norm(injection(crystal, elliptic) - np.sin(phi) * cir_all) \
    < 1e-7 * scale
assert norm(injection(crystal, PLUS, n=180) - cir_all) < 1e-6 * scale

# --- whole-zone sum on a mesh that does not contain -k for each k
cell = np.array([BONDS[0] - BONDS[1], BONDS[0] - BONDS[2]])
recip = 2 * np.pi * np.linalg.inv(cell).T
area = abs(np.linalg.det(cell))


def zone_mesh(n, offset):
    g = np.arange(n)
    i, j = np.meshgrid((g + offset[0]) / n, (g + offset[1]) / n,
                       indexing="ij")
    return np.stack([i.ravel(), j.ravel()], -1) @ recip


n_mesh, width = 900, 0.01
mesh = zone_mesh(n_mesh, (0.37, 0.21))
near = abs(transition_energy(mesh, crystal) - PHOTON) < 7 * width
e_z, dv_z, r_z, _ = bands(mesh[near], crystal)
line = np.exp(-(e_z - PHOTON)**2 / (2 * width**2)) \
    / (width * np.sqrt(2 * np.pi))


def zone_injection(pol):
    w = line * rate_factor(r_z, pol) / (n_mesh**2 * area)
    return -SPINS * TO_NA_CM * (w[:, None] * dv_z).sum(0)


zone_lin, zone_cir = zone_injection(LINEAR), zone_injection(PLUS)
assert norm(zone_cir - cir_all) < 0.01 * norm(cir_all)
assert norm(zone_lin) < 1e-3 * norm(cir_all)

# --- real-time propagation of every k through a weak pulse
k_rt = zone_mesh(48, (0.0, 0.0))
e_rt, dv_rt, r_rt, u_rt = bands(k_rt, crystal)
phases = HOPS * np.exp(1j * (k_rt @ BONDS.T))
duration, dt, half_span = 6.0, 0.02, 36.0
omega = PHOTON / HBAR
kick = 1e-3 / PHOTON


def momentum_shift(t, pol):
    t = np.asarray(t)[..., None]
    return kick * np.exp(-t**2 / (2 * duration**2)) \
        * (pol * np.exp(-1j * omega * t)).real


def pulse_populations(pol):
    mass = GAP / 2
    psi = u_rt[:, :, 0].T.copy()

    def hop(t):
        return phases @ np.exp(1j * (BONDS @ momentum_shift(t, pol)))

    def rhs(f, s):
        return -1j / HBAR * np.array([mass * s[0] + f * s[1],
                                      f.conj() * s[0] - mass * s[1]])
    steps = int(round(2 * half_span / dt))
    f0 = hop(-half_span)
    for i in range(steps):
        t = -half_span + i * dt
        f1, f2 = hop(t + dt / 2), hop(t + dt)
        a = rhs(f0, psi)
        b = rhs(f1, psi + dt / 2 * a)
        c = rhs(f1, psi + dt / 2 * b)
        d = rhs(f2, psi + dt * c)
        psi = psi + dt / 6 * (a + 2 * b + 2 * c + d)
        f0 = f2
    exact = abs((u_rt[:, :, 1].conj() * psi.T).sum(-1))**2
    times = np.arange(-half_span, half_span, 0.1)
    w_k = e_rt / HBAR
    spectrum = np.exp(1j * np.outer(w_k, times)) \
        @ momentum_shift(times, pol) * 0.1
    derived = abs(w_k * (spectrum * r_rt).sum(-1))**2
    return exact, derived


def net_fraction(pop):
    return norm((pop[:, None] * dv_rt).sum(0)) \
        / (pop * norm(dv_rt, axis=1)).sum()


pop_lin, ref_lin = pulse_populations(LINEAR)
pop_cir, ref_cir = pulse_populations(PLUS)
assert abs(pop_lin - ref_lin).max() < 2e-3 * ref_lin.max()
assert abs(pop_cir - ref_cir).max() < 2e-3 * ref_cir.max()
assert net_fraction(pop_lin) < 0.01 * net_fraction(pop_cir)
sum_num = (pop_cir[:, None] * dv_rt).sum(0)
sum_ref = (ref_cir[:, None] * dv_rt).sum(0)
assert norm(sum_num - sum_ref) < 0.01 * norm(sum_ref)

# --- symmetry controls
even_bonds = make(hops=[1.05, 1.05, 1.05])
assert norm(injection(even_bonds, PLUS)) < 1e-7 * scale
inverted = make(gap=0.0)
inv_scale = norm(injection(inverted, LINEAR, 1.0, (1,)))
assert norm(injection(inverted, PLUS, 1.0)) < 1e-7 * inv_scale
loop_term = SPIN_SPLIT / (12 * np.sqrt(3))
spin_up, spin_down = make(loop=loop_term), make(loop=-loop_term)
magnetic_lin = injection(spin_up, LINEAR)
spin_orbit_lin = (magnetic_lin + injection(spin_down, LINEAR)) / 2
spin_orbit_cir = (injection(spin_up, PLUS) + injection(spin_down, PLUS)) / 2
assert norm(magnetic_lin) > 1e-3 * scale
assert norm(spin_orbit_lin) < 1e-7 * scale

# --- shift vector: isolated dimers move charge between known centres
dimer = make(hops=[1.0, 0.0, 0.0])
k_d = np.array([0.7, -0.4])
_, _, r_d, u_d = bands(k_d, dimer)
pol_y = np.array([0.0, 1.0])
shift_d = weighted_shift(k_d, dimer, pol_y) / abs(r_d @ pol_y)**2
centre_move = (abs(u_d[1, 1])**2 - abs(u_d[1, 0])**2) * BONDS[0]
assert np.allclose(shift_d, centre_move, atol=1e-6)
assert np.allclose(weighted_shift(k_pair, crystal, LINEAR),
                   weighted_shift(-k_pair, crystal, LINEAR), atol=1e-7)
shift_current = np.zeros(2)
generation = 0.0
for valley in (1, -1):
    k_c, w_c = contour(crystal, PHOTON, valley)
    r_c = bands(k_c, crystal)[2]
    pref = SPINS * np.pi * FIELD**2 / (2 * HBAR)
    shift_current -= pref * TO_NA_CM * (
        w_c[:, None] * weighted_shift(k_c, crystal, LINEAR)).sum(0)
    generation += SPINS * (w_c * rate_factor(r_c, PLUS)).sum()

# --- sizes of other neglected effects
stretched = make(bonds=BONDS * ((HOPS.mean() / HOPS)**(1 / 3))[:, None])
geometry_cir = injection(stretched, PLUS)
blur = HBAR / TAU
blur_cir = (injection(crystal, PLUS, PHOTON + blur)
            + injection(crystal, PLUS, PHOTON - blur)) / 2
k0, s = valley_centre(crystal, 1), 1e-3
hess = np.zeros((2, 2))
for i, p in enumerate(np.eye(2)):
    for j, q in enumerate(np.eye(2)):
        hess[i, j] = sum(a * b * transition_energy(
            k0 + s * (a * p + b * q), crystal)
            for a in (1, -1) for b in (1, -1)) / (4 * s**2)
inverse_mass = np.sqrt(np.linalg.det(hess))
mu = sc.hbar**2 / sc.m_e / sc.e * 1e18 / inverse_mass
mobility = sc.e * TAU * 1e-15 / (2 * mu * sc.m_e) * 1e4
strength = sc.e / (8 * sc.epsilon_0 * SCREEN_LENGTH * 1e-9)


def exciton_energy(radius):
    def integrand(x):
        y = x * radius / SCREEN_LENGTH
        return 4 * x * np.exp(-2 * x) * (special.struve(0, y)
                                         - special.y0(y))
    return inverse_mass / (2 * radius**2) \
        - strength * integrate.quad(integrand, 0, 20)[0]


binding = -optimize.minimize_scalar(exciton_energy, bounds=(0.2, 6),
                                    method="bounded").fun
speed = np.sqrt(GAP * inverse_mass / 4)
tunnel = np.pi * (GAP / 2)**2 / (speed * FIELD)
saturation = (FIELD * abs(r_ring @ PLUS).max() * TAU / HBAR)**2
thermal = np.exp(-GAP * sc.e / (2 * sc.k * TEMPERATURE))
intensity = 0.5 * sc.epsilon_0 * sc.c * (FIELD * 1e9)**2
absorbed = generation * 1e33 * PHOTON * sc.e / intensity


def show(label, value, unit="", fmt=".4g"):
    text = " ".join(format(float(x), fmt) for x in np.atleast_1d(value))
    print(f"{label}: {text} {unit}".rstrip())


show("lattice constant", LATTICE, "nm")
show("band gap", GAP, "eV")
show("three hoppings", HOPS, "eV")
show("photon energy", PHOTON, "eV")
show("light field amplitude", FIELD_MV_CM, "MV/cm")
show("light intensity", intensity / 1e4, "W/cm2")
show("linear polarization angle", ANGLE, "degree")
show("momentum relaxation time (rough)", TAU, "fs")
show("temperature", TEMPERATURE, "K")
show("sample k (x y)", k_pair, "1/nm")
show("transition energy at k, -k", [e_k, e_m], "eV")
show("velocity change at k (x y)", dv_k, "nm/fs")
show("velocity change at -k (x y)", dv_m, "nm/fs")
for name, r in (("k", r_k), ("-k", r_m)):
    z = r[0] * r[1].conj()
    show(f"rx_cv ry_vc at {name} (Re Im)", [z.real, z.imag], "nm2")
for name, p in (("linear", LINEAR), ("circular+", PLUS)):
    show(f"|p.r|^2 {name} at k, -k",
         [abs(r_k @ p)**2, abs(r_m @ p)**2], "nm2")
unit = "nA/(cm fs)"
show("linear, valley K (x y)", lin_k, unit)
show("linear, valley K' (x y)", lin_m, unit)
show("linear, total magnitude", norm(lin_all), unit, ".1e")
show("circular+, valley K (x y)", cir_k, unit)
show("circular+, valley K' (x y)", cir_m, unit)
show("circular+, total (x y)", cir_all, unit)
show("circular-, total (x y)", cir_minus, unit)
show("circular+, zone-mesh total (x y)", zone_cir, unit)
show("circular+, total magnitude", norm(cir_all), unit)
show("circular injection current, rate*tau", norm(cir_all) * TAU, "nA/cm")
show("absorbed fraction, circular", absorbed)
show("pulse net/gross velocity, linear", net_fraction(pop_lin), "", ".1e")
show("pulse net/gross velocity, circular", net_fraction(pop_cir))
show("magnetic control, linear (x y)", magnetic_lin, unit)
show("spin-orbit splitting (rough)", SPIN_SPLIT, "eV")
show("with spin-orbit, linear magnitude", norm(spin_orbit_lin), unit, ".1e")
show("with spin-orbit, circular (x y)", spin_orbit_cir, unit)
show("with bond stretch, circular (x y)", geometry_cir, unit)
show("lifetime width hbar/tau", blur, "eV")
show("photon energy +-width, circular mean", blur_cir, unit)
show("linear shift current (x y)", shift_current, "nA/cm")
show("linear shift current magnitude", norm(shift_current), "nA/cm")
show("reduced mass / electron mass", mu)
show("mobility from tau, mean mass", mobility, "cm2/Vs")
show("screening length (rough)", SCREEN_LENGTH, "nm")
show("exciton binding, variational", binding, "eV")
show("photon excess above gap", PHOTON - GAP, "eV")
show("saturation parameter for carrier lifetime tau", saturation, "", ".2e")
show("tunnelling exponent", tunnel, "", ".2e")
show("thermal factor exp(-gap/2kT)", thermal, "", ".1e")
print("no test failed")
```

Printed output:

```
lattice constant: 0.32 nm
band gap: 1.7 eV
three hoppings: 0.95 1.05 1.15 eV
photon energy: 2 eV
light field amplitude: 0.001 MV/cm
light intensity: 1327 W/cm2
linear polarization angle: 35 degree
momentum relaxation time (rough): 20 fs
temperature: 300 K
sample k (x y): 13.59 0.2565 1/nm
transition energy at k, -k: 1.829 1.829 eV
velocity change at k (x y): 0.2866 0.1495 nm/fs
velocity change at -k (x y): -0.2866 -0.1495 nm/fs
rx_cv ry_vc at k (Re Im): -0.001755 0.02339 nm2
rx_cv ry_vc at -k (Re Im): -0.001755 -0.02339 nm2
|p.r|^2 linear at k, -k: 0.02148 0.02148 nm2
|p.r|^2 circular+ at k, -k: 0.04687 8.863e-05 nm2
linear, valley K (x y): 32.09 -88.18 nA/(cm fs)
linear, valley K' (x y): -32.09 88.18 nA/(cm fs)
linear, total magnitude: 7.7e-14 nA/(cm fs)
circular+, valley K (x y): -21.21 -13.41 nA/(cm fs)
circular+, valley K' (x y): -21.21 -13.41 nA/(cm fs)
circular+, total (x y): -42.42 -26.81 nA/(cm fs)
circular-, total (x y): 42.42 26.81 nA/(cm fs)
circular+, zone-mesh total (x y): -42.41 -26.81 nA/(cm fs)
circular+, total magnitude: 50.19 nA/(cm fs)
circular injection current, rate*tau: 1004 nA/cm
absorbed fraction, circular: 0.04425
pulse net/gross velocity, linear: 6.8e-14
pulse net/gross velocity, circular: 0.03931
magnetic control, linear (x y): -10.02 25.85 nA/(cm fs)
spin-orbit splitting (rough): 0.15 eV
with spin-orbit, linear magnitude: 1.1e-13 nA/(cm fs)
with spin-orbit, circular (x y): -41.74 -26.35 nA/(cm fs)
with bond stretch, circular (x y): -38.28 -26.56 nA/(cm fs)
lifetime width hbar/tau: 0.03291 eV
photon energy +-width, circular mean: -42.34 -26.78 nA/(cm fs)
linear shift current (x y): -224.3 -131.9 nA/cm
linear shift current magnitude: 260.2 nA/cm
reduced mass / electron mass: 0.3896
mobility from tau, mean mass: 45.14 cm2/Vs
screening length (rough): 4 nm
exciton binding, variational: 0.6252 eV
photon excess above gap: 0.3 eV
saturation parameter for carrier lifetime tau: 3.29e-07
tunnelling exponent: 7.87e+04
thermal factor exp(-gap/2kT): 5.3e-15
no test failed
```
